# Stress from force derivative integrals in atom-centred bases: verification in Python

```python
# Stress theorem for atom-centred bases, tested on a periodic non-orthogonal LCAO model.
# Hartree atomic units. Strain r_a -> r_a + eps_ab r_b at fixed fractional atoms and k.
# Claim: Omega*sigma_ab = dF/deps_ab = sum_t sum_{X in t} g^X_a (r_X - r_A)_b,
#        force on Y = -sum of the same g^X over all images X of atom Y,
# t = integral with first centre A in the home cell, r_X = tau_X + R_X,
# g^X = P dH/dr_X - W dS/dr_X (+ pair repulsion), P density matrix, W energy-weighted one,
# F = Mermin free energy per cell, E = internal energy.
# H = -1/2 lap - sum V0 exp(-c|r-C|^2); one s,p Gaussian shell per atom; phi = A exp(-g d^2).
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit, entr
from scipy.sparse import csr_matrix
from scipy.constants import physical_constants as pc
from pyscf import gto

LAT = np.array([[3.6, 0, 0], [0.4, 3.8, 0], [0.3, -0.2, 4.0]])
FRAC = np.array([[0, 0, 0], [0.45, 0.55, 0.50]])
TAU = FRAC @ LAT
EXPO, V0, CW = np.array([0.4, 0.5]), np.array([2.0, 1.5]), np.array([0.3, 0.4])
AREP, GREP, NEL, KT, NK, CUT = 2.0, 0.3, 5.0, 0.02, 4, 20.0
g1 = (np.arange(NK) + 0.5) / NK - 0.5
KF = np.array(np.meshgrid(g1, g1, g1, indexing='ij')).reshape(3, -1).T
LX = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
GT, GW = np.polynomial.hermite.hermgauss(4)   # exact up to degree 7


def powers(x, n):
    out = [np.ones_like(x)]
    for _ in range(n):
        out.append(out[-1] * x)
    return np.stack(out, -1)


def tab1d(a, b, c, A, B, C, L, M, Q):
    a, b, c = a[:, None], b[:, None], c[:, None]
    p = a + b + c
    K = np.exp(-(a*b*(A-B)**2 + a*c*(A-C)**2 + b*c*(B-C)**2) / p) / np.sqrt(p)
    x = ((a*A + b*B + c*C) / p)[..., None] + GT / np.sqrt(p)[..., None]
    pa = powers(x - A[..., None], L) * (K[..., None] * GW)[..., None]
    return np.einsum('ndql,ndqm,ndqr->ndlmr', pa,
                     powers(x - B[..., None], M), powers(x - C[..., None], Q))


def shift(I, e, ax):      # derivative with respect to the centre
    J, e = np.moveaxis(I, ax, -1), e[:, None, None]
    return np.moveaxis(np.stack([2*e*J[..., 1], 2*e*J[..., 2] - J[..., 0]], -1), -1, ax)


def lap(I, e, ax):        # second x-derivative of the function
    J, e = np.moveaxis(I, ax, -1), e[:, None, None]
    return np.moveaxis(np.stack([-2*e*J[..., 0] + 4*e*e*J[..., 2],
                                 -6*e*J[..., 1] + 4*e*e*J[..., 3]], -1), -1, ax)


def prod3(t):
    out = 1.0
    for d in range(3):
        out = out * t[d][:, d][:, LX[:, d][:, None], LX[:, d][None, :]]
    return out


def norm2(a, b):
    def n(e):
        s = (2*e/np.pi)**0.75
        return np.stack([s] + [2*np.sqrt(e)*s]*3, -1)
    return n(a)[:, :, None] * n(b)[:, None, :]


def grad3(I, dI):
    return np.array([prod3([dI if e == al else I for e in range(3)]) for al in range(3)])


def kin(I, D, dI=None, dD=None, al=-1):
    return -0.5 * sum(prod3([(dD if e == d else dI) if e == al else (D if e == d else I)
                             for e in range(3)]) for d in range(3))


def pair_ints(a, b, A, B, grad):
    I = tab1d(a, b, 0*a, A, B, A, 3, 3, 0)[..., 0]
    n, DB = norm2(a, b), lap(I, b, 3)
    o = {'S': n*prod3([I]*3), 'T': n*kin(I, DB)}
    if grad:
        DA, IA, IB = lap(I, a, 2), shift(I, a, 2), shift(I, b, 3)
        o['SA'], o['SB'] = n*grad3(I, IA), n*grad3(I, IB)
        o['TA'] = n*np.array([kin(I, DB, IA, shift(DB, a, 2), al) for al in range(3)])
        o['TB'] = n*np.array([kin(I, DA, IB, shift(DA, b, 3), al) for al in range(3)])
    return o


def trip_ints(a, b, c, v, A, B, C, grad):
    J = tab1d(a, b, c, A, B, C, *((2, 2, 1) if grad else (1, 1, 0)))
    I, n = J[..., 0], -v[:, None, None]*norm2(a, b)
    o = {'V': n*prod3([I]*3)}
    if grad:
        o['VA'], o['VB'] = n*grad3(I, shift(I, a, 2)), n*grad3(I, shift(I, b, 3))
        o['VC'] = n*grad3(I, 2*c[:, None, None, None]*J[..., 1])
    return o


def build(tau, lat, cut):   # frozen list of integrals with Gaussian exponent below cut
    r = np.arange(-6, 7)
    ns = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
    ia, na = np.repeat([0, 1], len(ns)), np.vstack([ns, ns])
    pos = tau[ia] + na @ lat
    rmax = np.sqrt(cut*(1/EXPO.min() + 1/min(CW.min(), EXPO.min()))) + 0.1
    m = {k: [] for k in ('iA', 'iB', 'nB', 'tp', 'iC', 'nC')}
    off = 0
    for A in (0, 1):
        d2 = ((pos - tau[A])**2).sum(1)
        cC = np.nonzero(d2 < rmax**2)[0]
        a = EXPO[A]
        cB = np.nonzero(a*EXPO[ia]/(a + EXPO[ia])*d2 < cut)[0]
        b, c = EXPO[ia[cB]][:, None], CW[ia[cC]][None, :]
        dBC = ((pos[cB][:, None] - pos[cC][None])**2).sum(-1)
        q = (a*b*d2[cB][:, None] + a*c*d2[cC][None] + b*c*dBC) / (a + b + c)
        jb, jc = np.nonzero(q < cut)
        for k, v in zip(m, (np.full(len(cB), A), ia[cB], na[cB], jb + off,
                            ia[cC][jc], na[cC][jc])):
            m[k].append(v)
        off += len(cB)
    m = {k: np.concatenate(v) for k, v in m.items()}
    nt = len(m['tp'])
    m['sum'] = csr_matrix((np.ones(nt), (m['tp'], np.arange(nt))), shape=(off, nt))
    return m


def solve(m, tau, lat, grad=False, keep=np.arange(8), kcart=None):
    iA, iB, tp, iC = m['iA'], m['iB'], m['tp'], m['iC']
    RB, RC = m['nB'] @ lat, m['nC'] @ lat
    A, B, C = tau[iA], tau[iB] + RB, tau[iC] + RC
    pi_ = pair_ints(EXPO[iA], EXPO[iB], A, B, grad)
    ti = trip_ints(EXPO[iA[tp]], EXPO[iB[tp]], CW[iC], V0[iC], A[tp], B[tp], C, grad)
    H = pi_['T'] + (m['sum'] @ ti['V'].reshape(-1, 16)).reshape(-1, 4, 4)
    ph = np.exp(2j*np.pi*KF @ m['nB'].T) if kcart is None else np.exp(1j*kcart @ RB.T)
    Hk, Sk = (np.zeros((len(KF), 8, 8), complex) for _ in range(2))
    blocks = [(i, j, (iA == i) & (iB == j)) for i in (0, 1) for j in (0, 1)]
    for i, j, s in blocks:
        for X, Xk in ((H, Hk), (pi_['S'], Sk)):
            Xk[:, 4*i:4*i+4, 4*j:4*j+4] = (ph[:, s] @ X[s].reshape(-1, 16)).reshape(-1, 4, 4)
    dag = lambda x: x.conj().transpose(0, 2, 1)
    assert abs(Hk - dag(Hk)).max() < 1e-11 and abs(Sk - dag(Sk)).max() < 1e-11
    Li = np.linalg.inv(np.linalg.cholesky(Sk[:, keep][:, :, keep]))
    e, u = np.linalg.eigh(Li @ Hk[:, keep][:, :, keep] @ dag(Li))
    w = 2.0/len(KF)
    mu = brentq(lambda x: w*expit((x - e)/KT).sum() - NEL, e.min() - 5, e.max() + 5,
                xtol=1e-15, rtol=1e-15)
    f = expit((mu - e)/KT)
    d = B - A
    d2 = (d**2).sum(1)
    phi = np.where(d2 > 1e-12, AREP*np.exp(-GREP*d2), 0.0)
    Eb, Er, TS = w*(f*e).sum(), 0.5*phi.sum(), KT*w*(entr(f) + entr(1 - f)).sum()
    if not grad:
        return np.array([Eb + Er - TS, Eb + Er])
    c = np.zeros((len(KF), 8, len(keep)), complex)
    c[:, keep] = dag(Li) @ u
    P, W = np.zeros(H.shape, complex), np.zeros(H.shape, complex)
    for X, occ in ((P, f), (W, f*e)):
        Xk = w*np.einsum('kmi,ki,kni->kmn', c.conj(), occ, c)
        for i, j, s in blocks:
            X[s] = np.einsum('kp,kmn->pmn', ph[:, s], Xk[:, 4*i:4*i+4, 4*j:4*j+4])
    assert abs(P.imag).max() < 1e-11 and abs(W.imag).max() < 1e-11
    P, W = P.real, W.real
    assert abs((P*H).sum() - Eb) < 1e-10 and abs((P*pi_['S']).sum() - NEL) < 1e-10
    con = lambda X, D: np.einsum('pmn,apmn->pa', X, D)
    gT, gS, gR = con(P, pi_['TB']), -con(W, pi_['SB']), -GREP*phi[:, None]*d
    gA2, gB2 = con(P, pi_['TA']) - con(W, pi_['SA']) - gR, gT + gS + gR
    gA, gB, gC = (con(P[tp], ti[k]) for k in ('VA', 'VB', 'VC'))
    force = np.zeros((2, 3))
    for idx, g in ((iA, gA2), (iB, gB2), (iA[tp], gA), (iB[tp], gB), (iC, gC)):
        np.add.at(force, idx, -g)
    parts = {'kinetic': gT.T @ d, 'three-centre': gB.T @ d[tp] + gC.T @ (C - A[tp]),
             'overlap': gS.T @ d, 'repulsion': gR.T @ d}
    tinv = max(abs(pi_['SA'] + pi_['SB']).max(), abs(pi_['TA'] + pi_['TB']).max(),
               abs(ti['VA'] + ti['VB'] + ti['VC']).max())
    nn = np.argmin(np.where(d2 > 1e-12, d2 + 1e-6*iA, 1e9))
    return dict(F=Eb + Er - TS, Eb=Eb, Er=Er, TS=TS, mu=mu, force=force, parts=parts,
                vir=sum(parts.values()), tinv=tinv,
                refC=gA.T @ (A[tp] - C) + gB.T @ (B[tp] - C),
                latt=gB2.T @ RB + gB.T @ RB[tp] + gC.T @ RC,
                bond=(m['nB'][nn], d[nn], (gT + gS)[nn]),
                smin=np.linalg.eigvalsh(Sk).min())


def fd(fun, h=2e-4):
    return (8*(fun(h) - fun(-h)) - (fun(2*h) - fun(-2*h))) / (12*h)


def strain_fd(m, al, be, move_atoms=True, **kw):
    def fun(x):
        M = np.eye(3)
        M[al, be] += x
        return solve(m, TAU @ M.T if move_atoms else TAU, LAT @ M.T, **kw)
    return fd(fun)


# integrals against pyscf and against direct 3D quadrature
A0, B0, C0 = np.array([0.1, -0.2, 0.3]), np.array([1.9, 1.1, 2.2]), np.array([2.0, -0.7, 0.9])
mol = gto.M(atom=[['H1', tuple(A0)], ['H2', tuple(B0)]], unit='Bohr', verbose=0,
            basis={'H1': [[0, [EXPO[0], 1.0]], [1, [EXPO[0], 1.0]]],
                   'H2': [[0, [EXPO[1], 1.0]], [1, [EXPO[1], 1.0]]]})
o = pair_ints(EXPO[:1], EXPO[1:], A0[None], B0[None], True)
err_int = max(abs(o['S'][0] - mol.intor('int1e_ovlp')[:4, 4:]).max(),
              abs(o['T'][0] - mol.intor('int1e_kin')[:4, 4:]).max(),
              abs(o['SA'][:, 0] + mol.intor('int1e_ipovlp')[:, :4, 4:]).max(),
              abs(o['TA'][:, 0] + mol.intor('int1e_ipkin')[:, :4, 4:]).max())
assert err_int < 1e-11
hx = 0.3
x1 = np.arange(-7, 9, hx)
G = np.array(np.meshgrid(x1, x1, x1, indexing='ij')).reshape(3, -1).T
ao = mol.eval_gto('GTOval_sph', G)
vq = ao[:, :4].T @ (ao[:, 4:]*(-V0[0]*np.exp(-CW[0]*((G - C0)**2).sum(1)))[:, None])*hx**3
err_v = abs(vq - trip_ints(EXPO[:1], EXPO[1:], CW[:1], V0[:1], A0[None], B0[None],
                           C0[None], False)['V'][0]).max()
assert err_v < 1e-10

mod = build(TAU, LAT, CUT)
r = solve(mod, TAU, LAT, True)
vol, vir, TOL = abs(np.linalg.det(LAT)), r['vir'], 1e-7
assert r['tinv'] < 1e-12
assert abs(r['refC'] - r['parts']['three-centre']).max() < 1e-10


def moved(i, a, x):
    t = TAU.copy()
    t[i, a] += x
    return solve(mod, t, LAT)


f_fd = np.array([[-fd(lambda x: moved(i, a, x))[0] for a in range(3)] for i in (0, 1)])
err_f = abs(f_fd - r['force']).max()
assert err_f < TOL and abs(r['force'].sum(0)).max() < 1e-10
num = np.array([[strain_fd(mod, a, b) for b in range(3)] for a in range(3)])
err_s = abs(num[..., 0] - vir).max()
assert err_s < TOL
lat_fd = np.array([[strain_fd(mod, a, b, False)[0] for b in range(3)] for a in range(3)])
err_l = abs(lat_fd - r['latt']).max()
incell = -r['force'].T @ TAU
assert err_l < TOL and abs(incell + lat_fd - num[..., 0]).max() < 2*TOL
press = -np.trace(vir)/(3*vol)
p_fd = -fd(lambda x: solve(mod, TAU*(1 + x)**(1/3), LAT*(1 + x)**(1/3)))[0]/vol
assert abs(press - p_fd) < TOL/vol
# shortcuts that must fail
kc = 2*np.pi*KF @ np.linalg.inv(LAT).T
kfix = strain_fd(mod, 0, 0, kcart=kc)[0]
assert abs(incell - num[..., 0]).max() > 1e-3
assert abs(vir - r['parts']['overlap'] - num[..., 0]).max() > 1e-3
assert abs(num[..., 1] - vir).max() > 1e-5
assert abs(kfix - vir[0, 0]) > 1e-4
# relabelling atom 2 by a lattice vector
TAU2 = TAU + np.array([0*LAT[0], LAT[0]])
r2 = solve(build(TAU2, LAT, CUT), TAU2, LAT, True)
incell2 = -r2['force'].T @ TAU2
assert abs(r2['vir'] - vir).max() < 1e-9 and abs(incell2 - incell).max() > 1e-4
assert abs(incell2 - incell + np.outer(f_fd[1], LAT[0])).max() < 10*TOL
err_c = abs(solve(build(TAU, LAT, 25.0), TAU, LAT, True)['vir'] - vir).max()
assert err_c < 1e-5
# symmetry with complete shells, loss of it without p_z
asym = lambda X: 0.5*(X - X.T)
aH, aS = asym(r['parts']['kinetic'] + r['parts']['three-centre']), asym(r['parts']['overlap'])
assert abs(asym(vir)).max() < 1e-9 and abs(aS).max() > 1e-5
keep = np.array([0, 1, 2, 4, 5, 6])
v3 = solve(mod, TAU, LAT, True, keep=keep)['vir']
err_3 = max(abs(strain_fd(mod, a, b, keep=keep)[0] - v3[a, b])
            for a, b in ((0, 2), (2, 0), (1, 2), (2, 1)))
assert err_3 < TOL and abs(asym(v3)).max() > 1e-5

GPA = pc['Hartree energy'][0]/pc['Bohr radius'][0]**3/1e9
row = lambda v, n=6: ' '.join(f'{x:+.{n}f}' for x in v)
voigt = lambda X: row([X[0, 0], X[1, 1], X[2, 2], X[0, 1], X[1, 0]])
for i in range(3):
    print(f'a{i+1} (bohr): {row(LAT[i], 2)}')
print(f'fractional atom 2: {row(FRAC[1], 2)}; tau2 (bohr): {row(TAU[1], 3)}')
print(f'orbital exponents (bohr^-2): {EXPO}; well exponents (bohr^-2): {CW}')
print(f'well depths (Ha): {V0}; repulsion A = {AREP} Ha, gamma = {GREP} bohr^-2')
print(f'N = {NEL}, kT = {KT} Ha, mesh {NK}^3 shifted, exponent cutoff {CUT}')
print(f'volume = {vol:.4f} bohr^3; pairs {len(mod["iA"])}, triples {len(mod["tp"])}')
print(f'smallest eigenvalue of S(k) = {r["smin"]:.4f}; mu = {r["mu"]:.6f} Ha')
print(f'E_band = {r["Eb"]:.6f}, E_rep = {r["Er"]:.6f}, TS = {r["TS"]:.6f}, F = {r["F"]:.6f} Ha')
print(f'integral errors (a.u.): pyscf {err_int:.1e}, quadrature {err_v:.1e}')
print(f'max |sum of centre derivatives| (a.u.) = {r["tinv"]:.1e}')
print(f'force atom 1 (Ha/bohr): {row(r["force"][0])}')
print(f'force atom 2 (Ha/bohr): {row(r["force"][1])}')
print(f'force vs finite difference, max error = {err_f:.1e} Ha/bohr')
nb, db, gb = r['bond']
print(f'shortest bond: cell n = {nb}, d (bohr) = {row(db, 3)}, |d| = {np.linalg.norm(db):.4f}')
print(f'its kinetic+overlap g (Ha/bohr): {row(gb)}')
print(f'its g_a d_b xx yy zz xy yx (Ha): {voigt(np.outer(gb, db))}')
for k, v in r['parts'].items():
    print(f'{k} xx yy zz xy yx (Ha): {voigt(v)}')
for i in range(3):
    print(f'Omega*sigma row {"xyz"[i]} (Ha): {row(vir[i])} | FD: {row(num[i, :, 0])}')
print(f'stress vs finite difference, max error = {err_s:.1e} Ha')
for i in range(3):
    print(f'sigma row {"xyz"[i]} (Ha/bohr^3): {row(vir[i]/vol, 7)}')
print(f'pressure = {press:.7f} Ha/bohr^3 = {press*GPA:.2f} GPa; -dF/dOmega = {p_fd:.7f} Ha/bohr^3')
print(f'1 Ha/bohr^3 = {GPA:.1f} GPa')
print(f'in-cell virial xx yy zz xy yx (Ha): {voigt(incell)}')
print(f'lattice part xx yy zz xy yx (Ha): {voigt(r["latt"])}; FD error {err_l:.1e}')
print(f'in-cell virial after tau2+a1 (Ha): {voigt(incell2)}')
print(f'change of Omega*sigma on relabelling = {abs(r2["vir"] - vir).max():.1e} Ha')
print(f'xx without W term = {(vir - r["parts"]["overlap"])[0, 0]:.6f} Ha')
print(f'dE/deps xx yy zz (Ha): {row(np.diag(num[..., 1]))}')
print(f'dF/deps_xx at fixed Cartesian k = {kfix:.6f} Ha')
print(f'antisym P dH xy xz yz (Ha): {row([aH[0, 1], aH[0, 2], aH[1, 2]])}')
print(f'antisym -W dS xy xz yz (Ha): {row([aS[0, 1], aS[0, 2], aS[1, 2]])}')
print(f'max antisym total = {abs(asym(vir)).max():.1e} Ha')
print(f'no p_z: xz zx yz zy (Ha): {row([v3[0, 2], v3[2, 0], v3[1, 2], v3[2, 1]])}')
print(f'no p_z: FD error = {err_3:.1e} Ha')
print(f'cutoff 20 -> 25 changes Omega*sigma by {err_c:.1e} Ha')
print('done: every assertion held')
```

Printed output:

```
a1 (bohr): +3.60 +0.00 +0.00
a2 (bohr): +0.40 +3.80 +0.00
a3 (bohr): +0.30 -0.20 +4.00
fractional atom 2: +0.45 +0.55 +0.50; tau2 (bohr): +1.990 +1.990 +2.000
orbital exponents (bohr^-2): [0.4 0.5]; well exponents (bohr^-2): [0.3 0.4]
well depths (Ha): [2.  1.5]; repulsion A = 2.0 Ha, gamma = 0.3 bohr^-2
N = 5.0, kT = 0.02 Ha, mesh 4^3 shifted, exponent cutoff 20.0
volume = 54.7200 bohr^3; pairs 266, triples 8634
smallest eigenvalue of S(k) = 0.1694; mu = -0.818095 Ha
E_band = -6.229117, E_rep = 0.815071, TS = 0.007252, F = -5.421297 Ha
integral errors (a.u.): pyscf 1.7e-16, quadrature 5.0e-16
max |sum of centre derivatives| (a.u.) = 7.2e-16
force atom 1 (Ha/bohr): +0.002713 -0.026519 +0.007011
force atom 2 (Ha/bohr): -0.002713 +0.026519 -0.007011
force vs finite difference, max error = 8.7e-12 Ha/bohr
shortest bond: cell n = [ 0 -1 -1], d (bohr) = +1.290 -1.610 -2.000, |d| = 2.8734
its kinetic+overlap g (Ha/bohr): -0.130291 +0.169906 +0.208915
its g_a d_b xx yy zz xy yx (Ha): -0.168075 -0.273548 -0.417830 +0.209769 +0.219178
kinetic xx yy zz xy yx (Ha): -1.785526 -1.781004 -1.791489 +0.087330 +0.094464
three-centre xx yy zz xy yx (Ha): +11.274823 +11.402662 +11.467614 -0.111271 -0.124451
overlap xx yy zz xy yx (Ha): -2.246878 -2.369424 -2.392866 +0.024710 +0.030756
repulsion xx yy zz xy yx (Ha): -1.823733 -1.804409 -1.879232 +0.105120 +0.105120
Omega*sigma row x (Ha): +5.418686 +0.105889 +0.083932 | FD: +5.418686 +0.105889 +0.083932
Omega*sigma row y (Ha): +0.105889 +5.447825 -0.024148 | FD: +0.105889 +5.447825 -0.024148
Omega*sigma row z (Ha): +0.083932 -0.024148 +5.404027 | FD: +0.083932 -0.024148 +5.404027
stress vs finite difference, max error = 5.6e-12 Ha
sigma row x (Ha/bohr^3): +0.0990257 +0.0019351 +0.0015338
sigma row y (Ha/bohr^3): +0.0019351 +0.0995582 -0.0004413
sigma row z (Ha/bohr^3): +0.0015338 -0.0004413 +0.0987578
pressure = -0.0991139 Ha/bohr^3 = -2916.03 GPa; -dF/dOmega = -0.0991139 Ha/bohr^3
1 Ha/bohr^3 = 29421.0 GPa
in-cell virial xx yy zz xy yx (Ha): +0.005399 -0.052772 +0.014021 +0.005399 -0.052772
lattice part xx yy zz xy yx (Ha): +5.413287 +5.500597 +5.390005 +0.100490 +0.158661; FD error 9.1e-12
in-cell virial after tau2+a1 (Ha): +0.015167 -0.052772 +0.014021 +0.005399 -0.148239
change of Omega*sigma on relabelling = 1.8e-15 Ha
xx without W term = 7.665565 Ha
dE/deps xx yy zz (Ha): +5.413015 +5.459936 +5.396633
dF/deps_xx at fixed Cartesian k = 5.652573 Ha
antisym P dH xy xz yz (Ha): +0.003023 +0.003335 -0.000488
antisym -W dS xy xz yz (Ha): -0.003023 -0.003335 +0.000488
max antisym total = 4.4e-16 Ha
no p_z: xz zx yz zy (Ha): +0.061541 +0.060129 -0.031430 -0.029658
no p_z: FD error = 6.0e-12 Ha
cutoff 20 -> 25 changes Omega*sigma by 8.5e-06 Ha
done: every assertion held
```
